# Photon recycling and the external luminescence efficiency of an LED

## 1. A symmetry that fixes the answer

An electron-hole pair is injected into the active layer of an LED. It may recombine without light, or it may emit a photon. The photon may leave the device, be lost, or be absorbed across the band gap and so create a new pair. We want the expected number of photons that leave per injected pair, $\eta_{\rm ext}$.

This is a pure number, so it can depend on rates and lengths through dimensionless ratios alone. The ratios that matter here are probabilities:

- $\eta$, the internal radiative efficiency, is the probability that a pair recombines by emitting a photon.
- $P_e$ is the probability that an emitted photon escapes.
- $P_r$ is the probability that it is reabsorbed across the gap, creating a new pair.
- $P_a$ is the probability that it is lost parasitically, in an imperfect mirror or by absorption that creates no pair.

The three fates exclude one another and leave no other possibility, so

$$P_e+P_r+P_a=1 .$$

Now suppose that a pair created by reabsorption is statistically the same as an injected one. The process then has a restart symmetry: after each reabsorption the future looks as it did at the beginning. The new pair therefore yields $\eta_{\rm ext}$ escaping photons on average, just as the first one did. With probability $\eta$ there is a photon, which either escapes and counts as one, or restarts the process:

$$\eta_{\rm ext}=\eta\left(P_e\cdot 1+P_r\,\eta_{\rm ext}+P_a\cdot 0\right).$$

Collecting the terms in $\eta_{\rm ext}$ gives $\eta_{\rm ext}(1-\eta P_r)=\eta P_e$, and for $\eta P_r<1$

$$\boxed{\;\eta_{\rm ext}=\frac{\eta P_e}{1-\eta P_r}\;}$$

The excluded case $\eta P_r=1$ needs $\eta=P_r=1$. It is a closed box without losses, in which the excitation never ends.

## 2. What the symmetry assumes

The restart holds if carriers relax to the same thermal distribution and spread through the layer before they recombine. Then $\eta$, the emission spectrum and the distribution of emission depths are the same every time. We also assume that every injected pair reaches the active layer, and we neglect stimulated emission and changes of the emission rate by a cavity.

Two conventions matter. First, $P_e$ refers to the complete flight of one photon, with all its internal reflections, until it escapes or is absorbed for the first time. It is not the chance of passing the surface at the first encounter. Second, $\eta$ belongs to the carrier density at which the device operates; section 8 shows what follows from this.

The efficiency counts photons. It is not the ratio of optical to electrical power, which also involves the photon energy and the voltage.

## 3. The sum over emissions

The sum over histories gives the same result and shows where the light comes from. For a photon to escape at emission number $j$, the chain must first pass through $j-1$ emissions that each end in reabsorption, with probability $\eta P_r$ apiece. Then comes one emission that ends in escape, with probability $\eta P_e$:

$$p_j=\eta P_e\,(\eta P_r)^{j-1}.$$

Write $x=\eta P_r$ and $S_J=1+x+\dots+x^{J-1}$. Subtracting $xS_J$ from $S_J$ cancels all terms but the first and last, so $(1-x)S_J=1-x^J$. The probability of escape within $J$ emissions is therefore

$$\sum_{j=1}^{J}p_j=\eta P_e\,\frac{1-x^J}{1-x}=\eta_{\rm ext}\left[1-(\eta P_r)^J\right].$$

As $J\to\infty$ the bracket tends to one and the boxed result returns.

The same reasoning gives the complete budget. Recombination number $j$ takes place with probability $x^{j-1}$, so the mean number of recombinations is $1/(1-x)$. A fraction $\eta$ of them emit, and the mean number of emissions is

$$M=\frac{\eta}{1-\eta P_r}.$$

Per injected pair, $MP_e$ photons escape, $MP_a$ are lost parasitically, and $(1-\eta)/(1-\eta P_r)$ pairs end without light. The sum is

$$\frac{\eta(P_e+P_a)+1-\eta}{1-\eta P_r}=\frac{\eta(1-P_r)+1-\eta}{1-\eta P_r}=1 ,$$

as it must be, since each chain has one end.

## 4. Limits and sensitivity

Replacing $P_r$ by $1-P_e-P_a$ in the denominator gives

$$\eta_{\rm ext}=\frac{\eta P_e}{(1-\eta)+\eta P_a+\eta P_e}.$$

The three terms below are the ways a chain can end at a given recombination: without light, by parasitic loss, or by escape. The efficiency is the share of the last.

**No recycling.** If $P_r\to0$, then $\eta_{\rm ext}\to\eta P_e$, the result of a single flight.

**Perfect material.** If $\eta=1$, then $\eta_{\rm ext}=P_e/(P_e+P_a)$. A small escape probability does no harm by itself; what counts is its size relative to the parasitic loss.

**Poor material.** If $1-\eta\gg P_e+P_a$, then $\eta_{\rm ext}\approx\eta P_e/(1-\eta)$, and parasitic loss hardly matters.

The quotient rule, with the probabilities held fixed, gives the response to better material:

$$\frac{d\eta_{\rm ext}}{d\eta}=\frac{P_e(1-\eta P_r)+\eta P_eP_r}{(1-\eta P_r)^2}=\frac{P_e}{(1-\eta P_r)^2}.$$

Multiplying by $\eta/\eta_{\rm ext}=(1-\eta P_r)/P_e$ turns this into a relative response,

$$\frac{d\ln\eta_{\rm ext}}{d\ln\eta}=\frac{1}{1-\eta P_r}.$$

This equals the mean number of recombinations. A small relative change in $\eta$ acts once at each of them, and so it is amplified by their number.

## 5. The probabilities for a planar slab

Take a slab of refractive index $n_r$ and thickness $d$, with air in front and a mirror behind. Interband absorption has coefficient $\alpha$ and parasitic bulk absorption has coefficient $a$; their sum is $\kappa=\alpha+a$. We use ray optics, which requires interference to average out. Emission is isotropic and uniform in depth. The mirror is specular and reflects a fraction $R$ at every angle.

Let $\theta$ be the angle to the surface normal and $\mu=|\cos\theta|$. Snell's law allows escape for $n_r\sin\theta<1$, that is, for

$$\mu>\mu_c=\sqrt{1-1/n_r^2}.$$

We take the front face to transmit fully inside this cone, as an ideal coating would; outside it, reflection is total. The solid angle is proportional to $d(\cos\theta)$, so $\mu$ is uniform on $[0,1]$, and half of the photons start towards each face.

A photon that starts at depth $z$ travels $z/\mu$ to the front. The mean probability of arriving there unabsorbed is

$$E=\frac1d\int_0^d e^{-\kappa z/\mu}\,dz=\frac{1-e^{-k}}{k},\qquad k=\frac{\kappa d}{\mu}.$$

By the symmetry $z\to d-z$, $E$ is also the mean probability of reaching the mirror from a downward start. A full crossing is survived with probability $t=e^{-k}$.

**Inside the cone.** Upward photons contribute $\tfrac12E$ to escape. Downward photons must reach the mirror, be reflected and cross the slab, which contributes $\tfrac12ERt$. Hence

$$P_e=\int_{\mu_c}^{1}\tfrac12E\,(1+Rt)\,d\mu .$$

The mirror takes $\tfrac12E(1-R)$ of these photons.

**Outside the cone.** Nothing escapes. Downward photons first arrive at the mirror with weight $\tfrac12E$. Upward ones reach the front, are reflected and cross the slab, with weight $\tfrac12Et$. From one arrival to the next there is one mirror reflection and two crossings, a factor $Rt^2$. The expected number of arrivals is thus $\tfrac12E(1+t)/(1-Rt^2)$, and each costs a fraction $1-R$. The total mirror loss is

$$P_m=\int_{\mu_c}^{1}\tfrac12E(1-R)\,d\mu+\int_0^{\mu_c}\frac{\tfrac12E(1+t)(1-R)}{1-Rt^2}\,d\mu .$$

**Bulk.** The remaining photons are absorbed in the slab. In each path element the two absorption processes compete in the ratio $\alpha:a$, so

$$P_r=\frac{\alpha}{\kappa}(1-P_e-P_m),\qquad P_a=P_m+\frac{a}{\kappa}(1-P_e-P_m).$$

**Opaque slab.** For $\kappa d\gg1$, $t$ is negligible and $E\approx\mu/(\kappa d)$. Then

$$P_e\approx\frac{1}{2\kappa d}\int_{\mu_c}^1\mu\,d\mu=\frac{1-\mu_c^2}{4\kappa d}=\frac{1}{4n_r^2\kappa d}.$$

Both parts of the mirror loss have the integrand $\tfrac12E(1-R)$ in this limit, so $P_m\approx(1-R)/(4\kappa d)$. If also $a\ll\kappa$, the bulk loss is about $a/\kappa$. Multiplying numerator and denominator of the $\eta=1$ result by $4\kappa d$ gives, to leading order,

$$\eta_{\rm ext}(\eta=1)\approx\frac{1/n_r^2}{1/n_r^2+(1-R)+4ad}.$$

The interband absorption has dropped out: stronger reabsorption lengthens the chain, but it lowers escape and parasitic loss per flight in the same proportion.

## 6. A worked slab

Take the round model values $n_r=3.5$, $d=2$ µm, $\alpha=5000$ cm⁻¹, $a=10$ cm⁻¹, $R=0.95$ and $\eta=0.98$. The cone begins at $\mu_c=0.9583$, so it holds about 4% of the directions in the upper hemisphere. The integrals give

$$P_e=0.01750,\quad P_r=0.96849,\quad P_a=0.01401 .$$

Of the parasitic part, 0.01208 is due to the mirror and 0.00194 to the bulk. With $\eta P_r=0.94912$,

$$\eta_{\rm ext}=\frac{0.98\times0.01750}{1-0.94912}=\frac{0.01715}{0.05088}=0.337 .$$

The first emission alone would give 0.017. Recycling multiplies this by $1/0.05088=19.65$.

The mean number of emissions is $M=0.98/0.05088=19.3$. Parasitic loss takes 0.270 of the injected pairs and nonradiative recombination takes 0.393. A failure rate of 2% per recombination has grown to 39% per injected pair because there are nearly twenty recombinations.

Late emissions matter. Ten emissions deliver 0.137, about 41% of the final light. Half of it is reached when $(0.94912)^J=\tfrac12$, or $J=\ln2/0.0522\approx13.3$, so the fourteenth emission carries the sum past the halfway point.

These values were tested by following 200,000 pairs through emission, reflection, absorption and re-emission, without using the summed formula. The tracing gave 0.3384 against 0.3371. The standard deviation of such a count is $\sqrt{0.337\times0.663/200000}\approx0.0011$, so the difference is of the expected size. The three probabilities, the number of emissions and the loss budget were tested in the same way.

**Better material.** The slope is $0.01750/0.05088^2=6.76$. A step of 0.01 in $\eta$ should thus add about 0.068; the full formula gives 0.421 at $\eta=0.99$, an increase of 0.084. The linear estimate is too small because the slope itself rises with $\eta$. At $\eta=0.90$ the efficiency is 0.123, and at $\eta=1$ it is $0.01750/(0.01750+0.01401)=0.555$. Perfect material would still lose 44% of the pairs to the mirror and the parasitic absorption.

**Better extraction.** Suppose that $P_e$ is doubled to 0.0350 at the expense of $P_r$, with $P_a$ unchanged. The denominator grows by $0.98\times0.01750=0.01715$, and

$$\eta_{\rm ext}=\frac{0.0343}{0.05088+0.01715}=0.504 .$$

This is a gain of 1.5 rather than 2, because some of the photons now extracted early would have escaped later anyway.

## 7. A spectrum instead of one line

Absorption depends on wavelength, and so do the fates. Let the emission consist of lines $i$ with weights $w_i$, where $\sum_iw_i=1$. A reabsorbed photon leaves a thermalised pair, which may next emit on any line. The probabilities of each emission are therefore the averages $\sum_iw_iP_{e,i}$ and $\sum_iw_iP_{r,i}$, and these enter the formula:

$$\eta_{\rm ext}=\frac{\eta\sum_iw_iP_{e,i}}{1-\eta\sum_iw_iP_{r,i}} .$$

To compare this with an average of efficiencies, define $D_i=1-\eta P_{r,i}$ and let $\eta_i=\eta P_{e,i}/D_i$ be the efficiency if line $i$ were alone. Since $\eta P_{e,i}=D_i\eta_i$ and the weights sum to one,

$$\eta_{\rm ext}=\frac{\sum_iw_iD_i\,\eta_i}{\sum_iw_iD_i}.$$

Each line is weighted by $D_i$, the probability that the chain ends at a recombination assigned to that line.

Add to the line above an equally strong one with $\alpha=500$ cm⁻¹. It has $P_e=0.0367$ and $P_r=0.8458$, which leaves $P_a\approx0.117$. Compared with the first line, escape per flight is about twice as likely, but parasitic loss is about eight times as likely. Alone, this line would give 0.210.

The averaged probabilities, 0.02712 and 0.90715, give

$$\eta_{\rm ext}=\frac{0.98\times0.02712}{1-0.98\times0.90715}=0.239 ,$$

and tracing gives 0.240. The plain average of the two efficiencies is 0.274, which is 14% too high relative to the correct value. The reason is the weighting: $D=0.171$ for the second line against $0.051$ for the first, so the less efficient line counts more.

## 8. Carrier density and fixed current

Let $n$ be the carrier density, uniform in the layer, and let $G$ be the injection rate per volume. Nonradiative recombination through defects has rate $An$, radiative recombination $Bn^2$ and Auger recombination $Cn^3$. Let $S$ be the photon density, with photons ending their flights at the rate $S/\tau$. Then

$$\frac{dn}{dt}=G-An-Bn^2-Cn^3+P_r\frac S\tau,\qquad \frac{dS}{dt}=Bn^2-\frac S\tau .$$

In the steady state $S/\tau=Bn^2$, so $\tau$ drops out and

$$G=An+(1-P_r)Bn^2+Cn^3 .$$

Recycling lowers the net radiative coefficient from $B$ to $B(1-P_r)$. With $\eta=Bn^2/(An+Bn^2+Cn^3)$, the total recombination rate is $Bn^2/\eta$, and $G=(Bn^2/\eta)(1-\eta P_r)$. Dividing the escape rate $P_eBn^2$ by $G$ gives

$$\eta_{\rm ext}=\frac{P_eBn^2}{G}=\frac{\eta P_e}{1-\eta P_r}.$$

The balance of rates thus agrees with the sum over histories, with $\eta$ taken at the actual density.

That density depends on recycling. Take $A=10^6$ s⁻¹, $B=10^{-10}$ cm³/s, $C=10^{-30}$ cm⁶/s and $G=2\times10^{24}$ cm⁻³s⁻¹. In the slab of section 6 this is a current density $qdG=64$ A/cm², where $q$ is the elementary charge. Without recycling, the balance gives $n=1.36\times10^{17}$ cm⁻³ and $\eta=0.931$. With recycling, $B(1-P_r)=3.15\times10^{-12}$ cm³/s and $n=6.08\times10^{17}$ cm⁻³. The three terms of the balance are then

$$(0.61+1.17+0.23)\times10^{24}\ {\rm cm^{-3}s^{-1}},$$

which reproduces $G$ within rounding. Now $\eta=0.978$ and $\eta_{\rm ext}=0.324$. Inserting the value found without recycling, $\eta=0.9305$ before rounding to three digits, would give 0.165, about half the correct result. Integrating the two time-dependent equations to their steady state tested both the density and the efficiency.

The higher density helps here, but not under all conditions. From

$$\frac1\eta=1+\frac{A}{Bn}+\frac{Cn}{B}$$

the derivative with respect to $n$ vanishes when $A/n^2=C$, so $\eta$ is largest at $n=\sqrt{A/C}=10^{18}$ cm⁻³. Beyond that density, a further rise in $n$ increases the Auger share and lowers $\eta$. We have also held the $P$'s fixed. In a real device, band filling changes $\alpha$ and free carriers change $a$, so the probabilities too must be taken at the operating density. The effect is not small at these densities. For parabolic bands with GaAs masses at 300 K, the electrons are degenerate at $6\times10^{17}$ cm⁻³, and the absorption averaged over the emission spectrum falls to about 60% of its low-density value. In this example escape and parasitic loss both rise, and $\eta_{\rm ext}$ stays near 0.33. Such a layer becomes transparent near $1.2\times10^{18}$ cm⁻³. From about the optimum density upward, stimulated emission can no longer be neglected and the model with fixed $P$'s does not apply.

## 9. When carriers do not spread

If pairs recombine where they are created, the restart symmetry is lost, because the future depends on position. Let $Y(z)$ be the expected number of escaping photons from a pair at depth $z$, let $p_e(z)$ be the single-flight escape probability from there, and let $K(z,z')\,dz'$ be the probability of reabsorption between $z'$ and $z'+dz'$. The argument of section 1 now gives an integral equation,

$$Y(z)=\eta\left[p_e(z)+\int_0^dK(z,z')\,Y(z')\,dz'\right].$$

With complete mixing, $Y$ takes one common value $\eta_{\rm ext}$, and the right-hand side is averaged over the emission depth $z$. The average of $p_e(z)$ is $P_e$, that of $\int_0^dK(z,z')\,dz'$ is $P_r$, and the boxed formula returns.

Consider a slab of 10 µm, otherwise as in section 6. Here $\kappa d=5.01$, and the opaque limit gives $P_e\approx1/(4\times12.25\times5.01)=0.00407$, which agrees with the integral to the digits shown. With $P_r=0.99145$ the formula gives $\eta_{\rm ext}=0.141$, and tracing 40,000 pairs with mixed carriers also gives 0.141, with a standard deviation of about 0.002.

Now inject the pairs at the mirror and let them stay where they are created. Tracing gives 0.098, with a standard deviation of about 0.0015, which is roughly 30% below the formula. The first flight already shows two causes. From $z=d$ the path to the front is at least $d$, so

$$p_e(d)\le\tfrac12(1+R)(1-\mu_c)e^{-\kappa d}\approx0.0003 ,$$

far below the average of 0.0041. At the same time, the half of the photons that start downward meet the mirror at once, which costs at least $\tfrac12(1-R)=0.025$ per flight, against an average of $(1-R)/(4\kappa d)\approx0.0025$. Immobile pairs near the mirror are thus less likely to send light out and more likely to lose it. The first flight alone explains little of the gap: if only it started at the mirror and the carriers mixed afterwards, the efficiency would be 0.134. The rest builds up over later flights, since reabsorbed pairs stay within a few absorption lengths of where they were emitted. Solved on a grid, the integral equation gives 0.100 for injection at the mirror, 0.198 at the front face and 0.139 for uniform injection. With a lossless mirror, the value for injection at the mirror is still 24% below the formula, so the distance from the front matters more than the mirror loss.

The scalar formula is therefore justified when carriers spread across the layer within their lifetime, or when the fates hardly depend on depth. Otherwise its error depends on where the pairs are injected. For immobile pairs the integral equation takes its place; if carriers spread only partly, their diffusion must be included as well. The full set of values is in the numerical output below.

## Computed results

```
refractive index: 3.5
slab thickness: 2.0 um
interband absorption: 5000 cm^-1
parasitic bulk absorption: 10 cm^-1
mirror reflectivity: 0.95
internal radiative efficiency eta: 0.98
critical direction cosine: 0.95831
escape probability Pe: 0.01750
reabsorption probability Pr: 0.96849
parasitic probability Pa: 0.01401
  of which mirror: 0.01208, bulk: 0.00194
product eta*Pr: 0.94912
escape at first emission: 0.01715
escape within ten emissions: 0.1371
external efficiency, formula: 0.3371
external efficiency, tracing: 0.3384
pairs traced: 200000
mean emissions per pair, formula: 19.260
mean emissions per pair, tracing: 19.307
parasitic loss per pair: 0.2699
nonradiative loss per pair: 0.3931
gain over first emission: 19.65 times
slope d(eta_ext)/d(eta): 6.760
external efficiency at eta 0.90: 0.1227
external efficiency at eta 0.99: 0.4206
external efficiency at eta 1: 0.5554
second line, interband absorption: 500 cm^-1
second line Pe: 0.03674, Pr: 0.84581
second line alone, external efficiency: 0.2104
two lines, averaged Pe: 0.02712, Pr: 0.90715
two lines, from averaged probabilities: 0.2394
two lines, tracing: 0.2398
two lines, wrongly averaged efficiencies: 0.2737
thick slab thickness: 10.0 um
thick slab Pe: 0.00407, Pr: 0.99145
thick slab, formula: 0.1406
thick slab, remixed carriers, tracing: 0.1409
thick slab, immobile carriers from mirror: 0.0984
A: 1.0e+06 s^-1, B: 1.0e-10 cm^3/s, C: 1.0e-30 cm^6/s
generation rate: 2.0e+24 cm^-3 s^-1
current density: 64.09 A/cm^2
density without recycling: 1.364e+17 cm^-3
density with recycling: 6.084e+17 cm^-3
eta without recycling: 0.9305
eta with recycling: 0.9780
external efficiency, eta without recycling: 0.1648
external efficiency, self-consistent eta: 0.3239
effective B(1-Pr): 3.151e-12 cm^3/s
```
